# Shot-noise spectrum of a vacuum photodiode: does the sinc² factor survive when the electrons accelerate?

**Question**

I have a planar vacuum photodiode: a Cs₃Sb photocathode, a parallel anode at a positive voltage, and steady light on the cathode. I want the spectral density of the current noise, including the finite transit time $t_r$ of the electrons.

My notes contain two formulas. The first is $S(f)=2qI\,|H(f)/H(0)|^2$, where $H$ is the Fourier transform of the current pulse of one electron. The second is $S(f)=2qI\,[\sin(\pi f t_r)/(\pi f t_r)]^2$. How does the first one follow from random emission, and does the second one apply to electrons that start at rest and are accelerated all the way to the anode?

---

**Answer**

The first formula follows from Poisson emission for any pulse shape of area $q$. The second belongs to a carrier that crosses at constant velocity. For an electron accelerated from rest by a uniform field the pulse is a ramp, and with $x=\pi f t_r$ the spectrum is

$$S(f)=2qI\left[\left(\frac{\sin x}{x}\right)^2+\left(\frac{\sin x-x\cos x}{x^2}\right)^2\right].$$

The derivation has four parts: the statistics of the pulse train, its spectrum, the pulse shape, and the transform of that shape.

## Premises and conventions

1. Electrons leave the cathode as a Poisson process of constant rate $\lambda$. The light has been on for longer than any time span considered.
2. Each electron produces the same real current pulse $h(t-t_k)$, where $t_k$ is its emission time. The pulse is bounded and vanishes outside $0\le t\le t_r$.
3. $q>0$ is the elementary charge, and the current is counted positive in the direction that gives each pulse the area $\int h\,dt=q$.
4. The electrodes are parallel planes a distance $d$ apart, with edge effects left out. They are held at a constant potential difference $V$, and the fields are treated as quasi-static.
5. Each electron starts at rest and moves in the uniform field $V/d$ according to Newtonian mechanics. The fields of the other electrons are left out.

The Fourier transform is

$$H(f)=\int_{-\infty}^{\infty}h(t)\,e^{-i2\pi ft}\,dt ,\qquad H(0)=q .$$

The spectral density $S(f)$ is one-sided. It is defined for $f>0$ from the autocovariance $C(s)$ of the current by

$$S(f)=2\int_{-\infty}^{\infty}C(s)\,e^{-i2\pi fs}\,ds ,$$

so that its integral over positive frequencies is the variance $C(0)$. Because $C$ is a covariance, the steady current has been subtracted and contributes no line at $f=0$.

## Step 1: mean and covariance (Campbell's theorem)

The current is the sum of the pulses,

$$i(t)=\sum_k h(t-t_k).$$

Fix two instants $t$ and $t+s$. Choose a time window of length $L$ that contains every emission time whose pulse can be nonzero at either instant. Such a window exists because the pulse has finite duration.

The number $N$ of emissions in the window has a Poisson distribution with mean $\mu=\lambda L$. Given $N$, the emission times are independent and uniformly distributed over the window. These are two standard properties of the Poisson process.

**Mean.** One emission time, averaged over the window, contributes

$$\frac1L\int h(t-t')\,dt'=\frac qL .$$

There are $\mu=\lambda L$ emissions on average, so

$$I=\langle i\rangle=\lambda L\,\frac qL=\lambda q .$$

**Product at two instants.** The product $i(t)\,i(t+s)$ is a double sum over emissions $k$ and $j$. It splits into $N$ terms with $k=j$ and $N(N-1)$ terms with $k\ne j$.

A term with $k=j$ has the average

$$\frac1L\int h(t-t')\,h(t+s-t')\,dt'=\frac1L\int_{-\infty}^{\infty}h(u)\,h(u+s)\,du ,$$

where $u=t-t'$. In a term with $k\neq j$ the two times are independent, so its average is the product of two single averages, $(q/L)^2$.

The number of unequal pairs has the mean

$$\langle N(N-1)\rangle=\sum_{n=2}^{\infty}n(n-1)\frac{e^{-\mu}\mu^n}{n!}=\mu^2\sum_{n=2}^{\infty}\frac{e^{-\mu}\mu^{n-2}}{(n-2)!}=\mu^2 ,$$

since the last sum runs over all probabilities of a Poisson distribution. Collecting both kinds of terms gives

$$\langle i(t)\,i(t+s)\rangle=\lambda\int_{-\infty}^{\infty}h(u)\,h(u+s)\,du+(\lambda q)^2 .$$

The last term is $I^2$. Subtracting it leaves the covariance

$$C(s)=\lambda\int_{-\infty}^{\infty}h(u)\,h(u+s)\,du .$$

The window length has dropped out, and so has $t$. At $s=0$ this is Campbell's expression for the variance, $C(0)=\lambda\int h^2\,dt$.

## Step 2: the spectrum (Carson's theorem)

Insert $C(s)$ into the definition of $S$:

$$S(f)=2\lambda\int_{-\infty}^{\infty}ds\int_{-\infty}^{\infty}du\;h(u)\,h(u+s)\,e^{-i2\pi fs}.$$

The pulse is bounded and of finite duration, so the order of integration may be changed. With $v=u+s$ the exponential becomes $e^{-i2\pi fv}e^{+i2\pi fu}$, and the double integral factors:

$$S(f)=2\lambda\left[\int h(v)\,e^{-i2\pi fv}dv\right]\left[\int h(u)\,e^{+i2\pi fu}du\right].$$

The first bracket is $H(f)$. The second is its complex conjugate, because $h$ is real. Therefore

$$S(f)=2\lambda\,|H(f)|^2 .$$

Now use $\lambda=I/q$ from Step 1 and $H(0)=q$:

$$\boxed{S(f)=2qI\left|\frac{H(f)}{H(0)}\right|^2}$$

As $f\to0$ the ratio tends to 1 and $S\to2qI$, whatever the pulse shape. The shape enters at nonzero frequency, so the pulse is needed next.

## Step 3: the pulse of one electron

By the Shockley–Ramo theorem, a charge $q$ that moves with speed $v$ perpendicular to parallel electrodes at fixed potentials induces the current

$$h=\frac{q\,v}{d}$$

in the external circuit. The current flows during the whole crossing and ends when the electron reaches the anode.

**Constant velocity.** If a carrier crosses at $v=d/t_r$, its pulse is a rectangle,

$$h(t)=\frac{q}{t_r},\qquad 0<t<t_r .$$

**Acceleration from rest.** In the vacuum diode the force on the electron is $qV/d$. With the electron mass $m$,

$$v(t)=\frac{qV}{md}\,t ,\qquad z(t)=\frac{qV}{2md}\,t^2 .$$

Setting $z(t_r)=d$ gives the transit time

$$t_r=d\sqrt{\frac{2m}{qV}} .$$

This relation also says $qV/(md)=2d/t_r^2$. Hence $v=2d\,t/t_r^2$, and the pulse is a ramp:

$$h(t)=\frac{2q\,t}{t_r^2},\qquad 0<t<t_r .$$

Its area is $(2q/t_r^2)(t_r^2/2)=q$, as premise 3 requires.

## Step 4: transforming the two pulses

Measure time from the middle of the transit by writing $t=\tfrac12t_r(1+w)$, with $-1<w<1$. Then $2\pi ft=x(1+w)$, where $x=\pi ft_r$.

**Rectangle.** Here $h\,dt=\tfrac12q\,dw$, so

$$\frac{H}{q}=\frac{e^{-ix}}{2}\int_{-1}^{1}e^{-ixw}dw=e^{-ix}\,\frac{\sin x}{x}.$$

The phase factor has modulus 1, and the spectrum for constant velocity is

$$S(f)=2qI\left[\frac{\sin(\pi ft_r)}{\pi ft_r}\right]^2 .$$

**Ramp.** Here $h\,dt=\tfrac12q(1+w)\,dw$, so

$$\frac{H}{q}=\frac{e^{-ix}}{2}\int_{-1}^{1}(1+w)(\cos xw-i\sin xw)\,dw .$$

Of the four products, $w\cos xw$ and $\sin xw$ are odd in $w$ and integrate to zero. The product $\cos xw$ gives $\sin x/x$ as before. The remaining one is integrated by parts:

$$g(x)=\frac12\int_{-1}^{1}w\sin xw\,dw=\int_0^1w\sin xw\,dw=-\frac{\cos x}{x}+\frac{\sin x}{x^2}.$$

Thus $H/q=e^{-ix}\,[\sin x/x-i\,g(x)]$. The bracket has a real and an imaginary part, whose squares add:

$$\boxed{\frac{S(f)}{2qI}=G(x)=\left(\frac{\sin x}{x}\right)^2+g(x)^2,\qquad g(x)=\frac{\sin x-x\cos x}{x^2}}$$

The first term of $G$ is the constant-velocity factor. The second comes from the rise of the current during the flight and cannot be negative. At equal $I$ and $t_r$, the accelerated electrons therefore produce at least as much noise density at every frequency.

## Step 5: where the spectrum falls to one half

A fall to one half is a fall of 3.01 dB, the usual "3 dB" point.

**Constant velocity.** The derivative of $\sin x/x$ is $-g(x)$. The numerator $\sin x-x\cos x$ of $g$ vanishes at $x=0$ and has the derivative $x\sin x$, which is positive for $0<x<\pi$. So $g>0$ there, and $(\sin x/x)^2$ decreases from 1 to 0 on that interval. For $x\ge\pi$ it is at most $1/\pi^2$, which is below one half. There is thus a single half-power point, at $x=$ 1.392. Dividing by $\pi$ gives

$f_{1/2}=$ 0.443 $/\,t_r$ (constant velocity).

**Acceleration from rest.** Differentiating $g$ gives

$$g'(x)=\frac{\sin x}{x}-\frac{2g(x)}{x}.$$

Then

$$G'(x)=-2\,\frac{\sin x}{x}\,g+2g\left(\frac{\sin x}{x}-\frac{2g}{x}\right)=-\frac{4g(x)^2}{x}\le0 .$$

The zeros of $g$ are isolated, so $G$ decreases strictly. It starts from 1 at $x\to0$ and tends to 0 for large $x$, so it also has a single half-power point. Solving $G(x)=\tfrac12$ numerically gives $x=$ 1.738, and

$f_{1/2}=$ 0.553 $/\,t_r$ (accelerated from rest).

This frequency is higher than the constant-velocity one at the same transit time.

The two spectra also differ at $f=n/t_r$ with $n=1,2,\dots$, where $x=n\pi$. The constant-velocity spectrum vanishes there. For the ramp, $g(n\pi)^2=1/(n\pi)^2$, so the noise remains finite. In fact $G$ has no zero at all: that would need $\sin x=0$ and $x\cos x=0$ together with $x>0$.

## Step 6: a check through the total noise

Integrating $S$ over all positive frequencies must return Campbell's variance $\lambda\int h^2dt$. For the ramp,

$$\sigma_i^2=\frac Iq\int_0^{t_r}\frac{4q^2t^2}{t_r^4}\,dt=\frac{4qI}{3t_r}.$$

On the spectral side, $df=dx/(\pi t_r)$ gives

$$\int_0^\infty S\,df=\frac{2qI}{\pi t_r}\int_0^\infty G(x)\,dx .$$

The two agree if $\int_0^\infty G\,dx=2\pi/3$, and numerical integration of $G$ confirms this value. A wrong factor of 2 in the one-sided convention would spoil the agreement.

The rectangle gives $\sigma_i^2=qI/t_r$ in the same way. At equal $I$ and $t_r$, the ramp thus has a variance larger by the factor $4/3$.

## Numerical illustration: the Cs₃Sb diode

Take a vacuum photodiode with a Cs₃Sb cathode that satisfies the premises. The conditions chosen for this example are a gap $d=$ 3 mm, a voltage $V=$ 250 V and a mean photocurrent $I=$ 2 × 10⁻⁶ A. The cathode material enters the formulas through the emission rate $\lambda=I/q$, so fixing $I$ is enough and no further property of Cs₃Sb is needed.

1. **Transit time.** From $t_r=d\sqrt{2m/(qV)}$, the transit time is 0.640 ns.
2. **Low-frequency noise.** The density $2qI$ is 6.41 × 10⁻²⁵ A²/Hz.
3. **Half-power frequency.** Dividing 0.553 by $t_r$ gives 0.865 GHz.
4. **Noise at $f=$ 1 GHz.** Here $x=\pi ft_r=$ 2.01 and $G(x)=$ 0.392. The noise density is

   $S=$ 2.52 × 10⁻²⁵ A²/Hz.

5. **Total noise.** The root-mean-square fluctuation of the induced current over all frequencies, $\sqrt{4qI/(3t_r)}$, is 2.58 × 10⁻⁸ A.

At the frequency of item 4 the constant-velocity factor with the same $t_r$ would be 0.203 instead of 0.392. For this diode, the sinc² formula would therefore underestimate the noise density by a factor of 1.94.